# Why a Trap's Arrhenius Prefactor Is Not Automatically Its Capture Cross Section

**Q:** I have a simulated deep-level transient record for an electron trap in an n-GaAs Schottky diode, and I have not been told the trap's parameters. After a filling pulse the capacitance transient decays as \(\exp(-e_nt)\), where \(e_n\) is the emission rate. The signal is the difference between its values at \(t_1\) and \(t_2=2t_1\), recorded against temperature. I fit

\[
e_n=\sigma vN_c\,e^{-E/kT},
\]

with \(v\) the mean thermal speed and \(N_c\) the effective density of band states. The slope gives \(E\), and the prefactor gives the capture cross section \(\sigma\). What could be wrong with that?

**A:** The fit may be good and the name of the prefactor still wrong. What are the data?

**Q:** At a signal maximum, \(-t_1e^{-e_nt_1}+t_2e^{-e_nt_2}=0\). Hence \(e_n=\ln(t_2/t_1)/(t_2-t_1)=\ln2/t_1\). The five peaks are:

| \(t_1\) (ms) | \(e_n\) (s⁻¹) | \(T\) (K) |
|---:|---:|---:|
| 10 | 69.3 | 388.4 |
| 30 | 23.1 | 372.9 |
| 100 | 6.93 | 357.3 |
| 300 | 2.31 | 344.1 |
| 1000 | 0.693 | 330.6 |

For a parabolic band of mass \(m\),

\[
vN_c=\sqrt{\frac{8kT}{\pi m}}\;2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}
=\frac{16\pi mk^2}{h^3}T^2\equiv\Gamma T^2 .
\]

With \(m=0.067\,m_e\), \(\Gamma=2.01\times10^{20}\) cm⁻² s⁻¹ K⁻². Between the end points, \(\ln(e_n/\Gamma T^2)\) changes by 4.28 while \(1/kT\) changes by 5.22 eV⁻¹, so the slope gives 0.82 eV. A least-squares line through all five points gives 0.820 eV and \(1.0\times10^{-13}\) cm². I conclude that the trap captures with a cross section of \(10^{-13}\) cm².

**A:** The transient measured emission. Capture enters through equilibrium, so let us see what equilibrium supplies. Let \(N_f\) and \(N_e\) be the densities of filled and empty traps, and \(n\) the density of free electrons. Define \(\sigma(T)\) by writing the capture rate per empty trap as \(\sigma vn\); it is a thermal average. In equilibrium each process balances its reverse:

\[
\sigma vnN_e=e_nN_f .
\]

Now we need \(N_e/N_f\). Let \(U_f,U_e\) be the minimum energies of the two trap states, \(g_f,g_e\) their electronic degeneracies and \(z_f,z_e\) their vibrational partition functions. The filled trap holds one more electron, so its statistical weight carries an extra factor \(e^{\mu/kT}\), with \(\mu\) the Fermi level:

\[
\frac{N_e}{N_f}=\frac{g_ez_e}{g_fz_f}\,e^{-(U_e-U_f+\mu)/kT}.
\]

For non-degenerate electrons \(n=N_ce^{-(E_c-\mu)/kT}\), where \(E_c\) is the band edge. Multiplying, the two terms in \(\mu\) cancel:

\[
e_n=\sigma vn\frac{N_e}{N_f}=\sigma vN_c\,e^{-\Delta G/kT},
\]

\[
\Delta G=U_e+E_c-U_f-kT\ln\frac{g_ez_e}{g_fz_f}.
\]

The rate found this way also applies in the depletion layer under three conditions: the field does not alter emission, the lattice around the filled trap stays in thermal equilibrium, and capture does not rely on a second free carrier to take up the energy. The reverse of such capture needs energetic free carriers, and the depletion layer has very few.

**Q:** That is my equation, with \(E=\Delta G\).

**A:** \(\Delta G\) is a free energy and depends on temperature. Write \(\Delta G=\Delta H-T\Delta S\), with \(\Delta S=-d\Delta G/dT\). The symbol \(\Delta\) means empty trap plus electron at the band edge, minus filled trap. I include spin degeneracy in \(\Delta S\), so it must not be multiplied in again.

**Q:** Then does the slope give \(\Delta G\) at the middle of the plot?

**A:** No. Put \(\beta=1/kT\). Then

\[
y=\ln\frac{e_n}{\Gamma T^2}=\ln\sigma-\beta\Delta G .
\]

Since \(dT/d\beta=-kT^2\),

\[
\frac{d(\beta\Delta G)}{d\beta}
=\Delta G+\beta(-\Delta S)(-kT^2)
=\Delta G+T\Delta S=\Delta H .
\]

Also define the local activation energy of capture as \(E_\sigma=-d\ln\sigma/d\beta\). The slope is therefore

\[
\frac{dy}{d\beta}=-(\Delta H+E_\sigma),\qquad E_{\rm app}=\Delta H+E_\sigma .
\]

Extend the tangent from a temperature \(T_*\) to \(\beta=0\). Its intercept is

\[
\ln\sigma_{\rm app}=y_*+\beta_*E_{\rm app}
=\ln\sigma(T_*)+\beta_*E_\sigma+\beta_*(\Delta H-\Delta G).
\]

The last bracket is \(T_*\Delta S\), so

\[
\sigma_{\rm app}=\sigma(T_*)\,e^{E_\sigma/kT_*}\,e^{\Delta S/k}.
\]

For a finite, slightly curved plot, \(T_*\) lies near its centre. If \(\sigma=\sigma_\infty e^{-E_\sigma/kT}\) with constant parameters, the first exponential cancels the temperature dependence of \(\sigma\), and \(\sigma_{\rm app}=\sigma_\infty e^{\Delta S/k}\). Your identification requires \(E_\sigma/kT_*+\Delta S/k=0\): both terms vanish, or they cancel.

**Q:** Can the entropy of one electron leaving one trap be large enough to matter?

**A:** It includes the response of the surrounding lattice. Start with spin. If the filled state is a pair of electrons with opposite spins, \(g_f=1\). One electron remains after ionization, so \(g_e=2\), and spin contributes \(k\ln2\).

Next take the vibrations. In the classical limit each mode has \(z=kT/\hbar\omega\), and therefore

\[
k\ln\frac{z_e}{z_f}=k\sum_i\ln\frac{\omega_{f,i}}{\omega_{e,i}} .
\]

For a given \(\sigma(T)\), modes that soften on ionization raise \(\sigma_{\rm app}\), and modes that stiffen lower it. The frequencies can also affect \(\sigma\) itself, so this is not a rule for comparing different traps. Temperature shifts of \(U_e+E_c-U_f\) contribute as well. All of this is counted once in \(-d\Delta G/dT\).

The band gap supplies a scale. Take a rough form for GaAs in which the gap falls by \(aT^2/(T+b)\), with \(a=5.4\times10^{-4}\) eV/K and \(b=204\) K. Minus its derivative is

\[
-\frac{dE_g}{dT}=\frac{aT(T+2b)}{(T+b)^2},
\]

which is \(5.4k\) at 350 K. A trap whose depth follows 42% of the gap change has \(2.3k\). With spin the total is \(2.3k+0.69k=2.99k\), and \(e^{2.99}\approx20\).

**Q:** And why should capture need activation? The electron is falling into a deeper state.

**A:** If neither a photon nor another carrier takes the energy, the lattice must, and it may first have to distort. Consider one mass-weighted coordinate \(u\) and equal frequencies. The filled trap has energy \(\tfrac12\omega^2u^2\). The empty trap with an electron at the band edge has \(E_0+\tfrac12\omega^2(u-d)^2\). Let \(\lambda=\tfrac12\omega^2d^2\) be the relaxation energy after capture. At the crossing the \(u^2\) terms cancel:

\[
0=E_0-\omega^2ud+\lambda
\quad\Rightarrow\quad u=\frac{E_0+\lambda}{\omega^2d}.
\]

Because \(\omega^2d^2=2\lambda\), we have \(u-d=(E_0-\lambda)/(\omega^2d)\). The height of the crossing above the empty-trap minimum is then

\[
E_b=\tfrac12\omega^2(u-d)^2=\frac{(E_0-\lambda)^2}{4\lambda}.
\]

Classically, the probability of reaching the crossing contains \(e^{-E_b/kT}\). The measured \(E_\sigma\) need not equal \(E_b\), because other factors in \(\sigma\) also vary with temperature and quantum motion changes the crossing rate.

**Q:** So the apparent cross section is always larger than the true one?

**A:** No. It is smaller whenever \(E_\sigma/kT_*+\Delta S/k<0\), and either term can be negative. To see how \(E_\sigma\) can change sign, take a model trap with \(E_0=0.40\) eV and one vibrational mode, whose quantum is 30 meV when filled and 24 meV when empty. Its electronic coupling was taken as constant, and its rates were summed numerically over vibrational levels and spin, with the overlaps of the lattice states found by matrix diagonalization. The Arrhenius line was fitted from 330 to 385 K, with its centre at 355 K. Now \(\lambda\) means the filled-state energy at the empty-trap minimum.

For \(\lambda=0.10\) eV, the computed cross section has \(E_\sigma=0.039\) eV, and \(\sigma_{\rm app}/\sigma=8.9\) at the centre. The classical barrier for these two curves is 0.097 eV (the equal-frequency formula above would give 0.225 eV and does not apply, since the curvatures differ), so \(E_\sigma\) does not measure it here. For \(\lambda=0.40\) eV the curves cross at the empty-trap minimum, so there is no barrier. Then \(E_\sigma=-0.026\) eV: the cross section falls on heating.

A classical estimate accounts for the sign. The lattice distribution spreads as \(T^{1/2}\), so its density at the crossing, and with it \(\sigma v\), varies as \(T^{-1/2}\). Dividing by \(v\propto T^{1/2}\) gives \(\sigma\propto T^{-1}\) and \(E_\sigma=-kT=-0.031\) eV, near the computed value. With only one discrete mode, the computed numbers depend on how the levels line up: moving \(E_0\) by 5 or 10 meV shifts \(E_\sigma\) by up to 8 meV, but leaves its sign unchanged in both cases.

**Q:** Then in that second case the prefactor should be less misleading.

**A:** It is: \(\sigma_{\rm app}/\sigma=1.04\), though the same small shifts of \(E_0\) move this ratio between 0.79 and 1.18. Yet the entropy has not gone away. Spin gives a factor 2, and the vibrational entropy of \(0.21k\) gives 1.23, a product of 2.5. The negative \(E_\sigma\) gives \(e^{-0.0263/0.0306}=0.42\), which nearly cancels it. Agreement between the two cross sections does not show that either correction is absent.

**Q:** What was the trap behind my record?

**A:** It had \(\Delta H=0.75\) eV, \(E_\sigma=0.07\) eV, \(\sigma_\infty=5\times10^{-15}\) cm² and the total entropy of \(2.99k\) found above. At 350 K, \(kT=0.0302\) eV, so

\[
\sigma=5\times10^{-15}\,e^{-0.07/0.0302}
=4.9\times10^{-16}\ \text{cm}^2 .
\]

To separate the effects, the simulation was repeated with \(\sigma(350\ \text{K})\) and \(\Delta H\) held fixed:

| Included | \(E_{\rm app}\) (eV) | \(\sigma_{\rm app}\) (cm²) |
|---|---:|---:|
| neither | 0.75 | \(4.9\times10^{-16}\) |
| entropy | 0.75 | \(9.8\times10^{-15}\) |
| activation | 0.82 | \(5.0\times10^{-15}\) |
| both | 0.82 | \(1.0\times10^{-13}\) |

Entropy multiplies the intercept by 20 and leaves the slope alone. Activation multiplies it by \(e^{0.07/0.0302}=10.2\) and raises the slope energy by 0.07 eV. Together they make \(\sigma_{\rm app}\) about 200 times the true value at 350 K.

**Q:** But my pair of numbers still predicts the emission rate. Does the distinction have any practical effect?

**A:** For emission in this temperature range, none: your pair gives 3.8 s⁻¹ at 350 K, as it should. Capture is different. With \(n=10^{15}\) cm⁻³ and \(v=4.49\times10^7\) cm/s, the capture time is

\[
\tau_c=\frac1{\sigma vn}=45\ \text{ns}.
\]

Using \(\sigma_{\rm app}\) instead gives 0.22 ns. You would expect a 10 ns pulse to fill essentially every trap, whereas it fills \(1-e^{-10/45.4}=20\%\) of initially empty ones.

Occupancy is affected too. Combining the ratio \(N_e/N_f\) with the definition of \(\Delta G\) gives

\[
\frac{N_e}{N_f}=e^{-[\Delta G-(E_c-\mu)]/kT}.
\]

The traps are half filled when the Fermi level lies \(\Delta G\) below the band edge. At 350 K that is \(0.75-0.0302\times2.99=0.66\) eV, not 0.82 eV.

**Q:** Could I recover the four parameters from a more precise Arrhenius plot?

**A:** No. A straight plot has only two numbers, and the same line results if \(\sigma_\infty\) is halved while \(e^{\Delta S/k}\) is doubled. You need capture data. Vary the pulse length \(t_p\) and fit the filled fraction to \(1-e^{-\sigma vnt_p}\). Emission during the pulse is negligible here, since \(3.8\) s⁻¹ is tiny beside \(1/(45\ \text{ns})\). If capture follows the activated law, repeating this at several temperatures in the emission window gives \(\sigma_\infty\) and \(E_\sigma\). The window is narrow, so precision matters: with five temperatures like those in your table, independent errors of 5% in \(\sigma\) leave \(\sigma_\infty\) uncertain by a factor of about 1.5, and \(\Delta S\) by about \(0.4k\). For this trap,

\[
\Delta H=0.82-0.07=0.75\ \text{eV},
\]

\[
\Delta S=k\ln\frac{9.97\times10^{-14}}{5.0\times10^{-15}}=2.99k .
\]

Separating spin from the rest of \(\Delta S\) requires knowing the electronic states. The pulse analysis also needs a known \(n\) at the traps; traps in the thin electron tail at the depletion edge fill more slowly and can lower the fitted \(\sigma\).

**Q:** Is \(\Delta H\), at least, the trap depth at absolute zero?

**A:** Only if \(\Delta H\) has the same value there, as it does when it is constant. Let the depth follow 42% of the gap change instead, keeping \(\Delta G\) and \(\Delta S\) at 350 K unchanged. The simulated peaks still give 0.820 eV and \(1.0\times10^{-13}\) cm², but the depth at 0 K is 0.73 eV, not 0.75 eV. A plot that looks straight over 60 K does not justify that extrapolation. The same caution applies to the activated law for \(\sigma\).

**Q:** How close is this to a real diode?

**A:** The parameters are in the regime of the deep donor EL2 in GaAs, whose emission signature is roughly 0.8 eV and \(10^{-13}\) cm², with thermally activated capture. The division of the prefactor here is a round-number choice, not a measurement.

The exponential capacitance transient assumes far fewer traps than dopants, and too little leakage current to refill the traps. Both should be checked in a real diode. Another assumption open to doubt is the absence of a field effect. At a doping of \(10^{15}\) cm⁻³, a band bending \(\psi=5.7\) V and a relative permittivity of 12.9, the largest field is \(F=\sqrt{2qN_d\psi/\varepsilon}=0.040\) MV/cm. Here \(q\) is the elementary charge, \(N_d\) the doping and \(\varepsilon\) the permittivity. If the electron escapes over the Coulomb barrier of the ionized donor, that barrier drops by at most \(\sqrt{qF/\pi\varepsilon}\), or 0.042 eV in energy, and the rate rises by at most a factor of 4 at 350 K. A single temperature-independent lowering changes the slope, not the intercept. The lowering is largest along the field, however; averaged over the directions of escape at this field, the rate rises by a factor of 1.8, \(E_{\rm app}\) falls by about 22 meV and \(\sigma_{\rm app}\) is multiplied by 0.87.

A common semiclassical estimate of tunnelling through a triangular barrier, without the Coulomb attraction, multiplies the rate by

\[
1+\int_0^{20}e^{z-Kz^{3/2}}dz,\qquad
K=\frac{4\sqrt{2m}\,(kT)^{3/2}}{3\hbar qF},
\]

where \(zkT\) is the energy below the band edge at which the electron tunnels. At the largest field this gives 1.8 at 350 K, and refitting the simulated peaks with it lowers \(E_{\rm app}\) by 20 meV and multiplies \(\sigma_{\rm app}\) by 0.92. For this barrier the estimate is too high, because it leaves out the density of band states at the trap. Weighting the exact density of states in a uniform field by the Boltzmann factor gives \(\exp[(\hbar qF)^2/(24m(kT)^3)]=1.03\) instead, if the strength of capture does not depend on the electron's energy. Activated capture into the lattice does not meet that condition: an electron of lower energy leaves less for the lattice to absorb and is captured more readily. In a one-mode, equal-frequency model with a smooth lineshape, depth 0.75 eV, a quantum of 20 to 30 meV and the relaxation energy chosen to give \(E_\sigma=0.07\) eV, the factor becomes about 1.1, \(E_{\rm app}\) falls by about 9 meV and \(\sigma_{\rm app}\) is multiplied by 0.84. The Coulomb attraction also thins the barrier, so the real effect can be larger still.

**Q:** And ordinary measurement error?

**A:** Reading every temperature 2 K too high raises \(E_{\rm app}\) by 10 meV and multiplies \(\sigma_{\rm app}\) by 1.16. An error of 10 meV in the slope, with the line held fixed at 350 K, changes the intercept by \(e^{0.010/0.0302}=1.39\). Both are far smaller than the factor of 200 in this example, but they would matter for a trap whose true correction is a factor of two.

**Q:** Then I should report 0.82 eV and \(10^{-13}\) cm² as an emission signature, and keep the words "capture cross section" for what the filling pulse gives.

**A:** Yes, and state the temperature range of each measurement. The signature is useful for comparing emission data, provided that the same \(\Gamma\) is used and the fields are comparable.
